# Why a thermal wall does not emit a half-Maxwellian: verification in Python

```python
"""Thermal-wall sampling: flux-weighted law versus half-Maxwellian.

Result under test: a wall at temperature T must emit normal speeds v with
density (v/s^2) exp(-v^2/(2 s^2)), s = sqrt(kT/m), mean normal energy kT.
A half-Maxwellian gives kT/2. Without collisions it also makes the normal
temperature of a gas in a gap fall logarithmically; in a stirred, uniform
atomic gas with frequent collisions and rare wall hits it leads to 3T/4.
Reduced units: m = 1, kT = 1 at the cold wall, gap L = 1, time L/s.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.special import erf
from scipy.stats import kstest

rng = np.random.default_rng(20417)


def emit_flux(n):
    return np.sqrt(2.0 * rng.exponential(size=n))


def emit_half(n):
    return np.abs(rng.normal(size=n))


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Crossings of a plane, collected from an explicit equilibrium reservoir.
n_res, depth = 1500000, 7.0
position = rng.uniform(-depth, 0.0, n_res)
velocity = rng.normal(size=n_res)
crossing = velocity[position + velocity > 0.0]
energy_cross = np.mean(crossing**2) / 2
ks_flux = kstest(crossing, "rayleigh").statistic
ks_half = kstest(crossing, "halfnorm").statistic
assert abs(energy_cross - 1.0) < 0.02
assert ks_flux < 1.95 / np.sqrt(len(crossing))
assert ks_half > 0.1
show("reservoir crossings collected", len(crossing), "", 7)
show("mean normal energy of crossings", energy_cross, "kT")
show("largest CDF distance, crossings to flux law", ks_flux, "", 3)
show("largest CDF distance, crossings to half-Maxwellian", ks_half, "", 3)


# Moments by quadrature.
def density_flux(v):
    return v * np.exp(-v * v / 2)


def density_half(v):
    return np.sqrt(2 / np.pi) * np.exp(-v * v / 2)


def moment(density, power):
    return quad(lambda v: v**power * density(v), 0, np.inf)[0]


e_flux = moment(density_flux, 2) / 2
e_half = moment(density_half, 2) / 2
inverse_flux = quad(lambda v: np.exp(-v * v / 2), 0, np.inf)[0]
snapshot_flux = moment(density_flux, 1) / inverse_flux / 2
assert abs(e_flux - 1) < 1e-8 and abs(e_half - 0.5) < 1e-8
assert abs(snapshot_flux - 0.5) < 1e-8
show("mean normal energy per emission, flux law", e_flux, "kT")
show("mean normal energy per emission, half-Maxwellian", e_half, "kT")
show("time-averaged normal energy, flux law", snapshot_flux, "kT")

# Logarithmic growth of the truncated mean flight time, half-Maxwellian.
log_const = 1 + (np.log(2) - np.euler_gamma) / 2
show("constant c in the logarithmic law", log_const)
for t in (100.0, 1000.0):
    direct = 1.0 + quad(lambda y: np.exp(y) * erf(np.exp(-y) / np.sqrt(2)),
                        0, np.log(t), epsabs=1e-10)[0]
    direct += quad(lambda u: erf(1 / (np.sqrt(2) * u)) - 1, 0, 1)[0]
    formula = np.sqrt(2 / np.pi) * (np.log(t) + log_const)
    assert abs(direct / formula - 1) < 1e-4
    show(f"truncated mean flight time at {t:.0f} L/s", direct, "L/s")


def free_flights(emit, n, windows, s_hot=1.0, s_cold=1.0):
    """Follow independent molecules; return T_n, hit rate, normal heat flow.

    The rate and heat flow are per molecule. The gas starts in equilibrium
    at the cold-wall temperature, uniformly distributed over the gap.
    """
    start = np.zeros(n)
    speed = np.abs(rng.normal(size=n))
    length = rng.random(n)
    side = rng.choice([-1, 1], n)       # +1: the next emission is hot
    totals = np.zeros((len(windows), 3))
    last = windows[-1][1]
    first = True
    while len(start):
        end = start + length / speed
        kinetic = speed**2 / 2
        for i, (a, b) in enumerate(windows):
            inside = np.maximum(np.minimum(end, b) - np.maximum(start, a), 0)
            totals[i, 0] += 2 * np.dot(kinetic, inside)
            if not first:
                born = (start >= a) & (start < b)
                totals[i, 1] += np.count_nonzero(born)
                totals[i, 2] += np.dot(side * born, kinetic)
        keep = end < last
        start = end[keep]
        side = side[keep] if first else -side[keep]
        speed = emit(len(start)) * np.where(side > 0, s_hot, s_cold)
        length = 1.0
        first = False
    widths = np.array([b - a for a, b in windows])
    return totals / (n * widths[:, None])


# Equal walls: the correct law holds the temperature, the false one ages.
windows = [(9, 11), (90, 110), (900, 1100)]
good = free_flights(emit_flux, 20000, windows)
bad = free_flights(emit_half, 20000, windows)
assert np.all(np.abs(good[:, 0] - 1) < 0.04)
assert bad[0, 0] > bad[1, 0] > bad[2, 0]
for i, t in enumerate((10, 100, 1000)):
    show(f"T_n/T at {t} L/s, flux law", good[i, 0], "", 4)
    show(f"T_n/T at {t} L/s, half-Maxwellian", bad[i, 0], "", 4)
    if t >= 100:
        x = np.log(t) + log_const
        leading = 1 / x
        corrected = leading * (1 - np.pi**2 / (6 * x * x))
        # Allowance: sampling noise near 1% and the next inverse-log term.
        assert abs(bad[i, 0] / corrected - 1) < 0.05
        show(f"  leading law at {t} L/s", leading, "", 4)
        show(f"  law with next term at {t} L/s", corrected, "", 4)


# Frequent collisions, rare wall hits: homogeneous atomic gas.
def stirred_temperature(emit, n=20000, steps=1500, burn=400, hit=0.02):
    v = rng.normal(size=(n, 3))
    record = []
    for step in range(steps):
        chance = hit * np.sqrt(np.pi / 2) * np.abs(v[:, 2])
        struck = np.flatnonzero(rng.random(n) < chance)
        sign = -np.sign(v[struck, 2])
        v[struck, 2] = sign * emit(len(struck))
        v[struck, :2] = rng.normal(size=(len(struck), 2))
        v = v[rng.permutation(n)]
        a, b = v[:n // 2], v[n // 2:]
        centre = (a + b) / 2
        half_rel = np.sqrt(np.sum((a - b)**2, axis=1)) / 2
        way = rng.normal(size=(n // 2, 3))
        way *= (half_rel / np.sqrt(np.sum(way**2, axis=1)))[:, None]
        v = np.concatenate((centre + way, centre - way))
        if step >= burn:
            record.append(np.sum(v * v) / (3 * n))
    return np.mean(record)


stir_good = stirred_temperature(emit_flux)
stir_bad = stirred_temperature(emit_half)
# Allowance: finite hit probability per collision and sampling noise.
assert abs(stir_good - 1) < 0.02 and abs(stir_bad - 0.75) < 0.02
show("stirred atomic gas T_g/T, flux law", stir_good, "", 4)
show("stirred atomic gas T_g/T, half-Maxwellian", stir_bad, "", 4)

# CO in a nanogap: chosen conditions and rough molecular inputs.
k = C.k
T_hot, T_cold, gap, pressure_torr = 400.0, 300.0, 20e-9, 1.0
mass = (12.011 + 15.999) * C.atomic_mass
diameter = 0.37e-9
s_cold = np.sqrt(k * T_cold / mass)
number_density = pressure_torr * C.torr / (k * T_cold)
time_unit = gap / s_cold
ratio = np.sqrt(T_hot / T_cold)
pair = [(90, 110)]
two_good = free_flights(emit_flux, 100000, pair, ratio, 1.0)[0]
two_bad = free_flights(emit_half, 100000, pair, ratio, 1.0)[0]
inv_sum = np.sqrt(np.pi * mass / (2 * k)) * (T_hot**-0.5 + T_cold**-0.5)
J_good = number_density / inv_sum
J_sim = number_density * s_cold * two_good[1] / 2
J_bad = number_density * s_cold * two_bad[1] / 2
heat_unit = number_density * s_cold * k * T_cold
dT = T_hot - T_cold
assert abs(J_sim / J_good - 1) < 0.02
assert abs(two_good[2] * heat_unit / (J_good * k * dT) - 1) < 0.04
assert abs(two_bad[2] * heat_unit / (J_bad * k * dT / 2) - 1) < 0.07
q_good = 3 * k * dT * J_good
q_same = 2.5 * k * dT * J_good
q_bad = 2.5 * k * dT * J_bad
print(f"CO example: gap {gap*1e9:.0f} nm, fill {pressure_torr:.0f} Torr at "
      f"{T_cold:.0f} K, walls {T_hot:.0f} K and {T_cold:.0f} K")
show("thermal speed s at cold wall", s_cold, "m/s", 4)
show("time unit L/s", time_unit * 1e9, "ns", 4)
for T in (T_hot, T_cold):
    mev = k * T / C.e * 1e3
    print(f"normal energy per emission at {T:.0f} K: flux {e_flux*mev:.2f}, "
          f"half-Maxwellian {e_half*mev:.2f} meV")
show("one-way particle flux, flux law", J_good * 1e-4, "1/(cm2 s)", 4)
show("same flux from followed flights", J_sim * 1e-4, "1/(cm2 s)", 4)
show("heat flux, flux law", q_good * 1e-4, "W/cm2", 4)
show("heat flux, half-Maxwellian at equal J", q_same * 1e-4, "W/cm2", 4)
show("time of the aged comparison", 100 * time_unit * 1e9, "ns", 3)
show("heat flux, half-Maxwellian at that time", q_bad * 1e-4, "W/cm2", 3)

# Rough size of some neglected effects. Wall attraction and small-angle
# deflections, which also cut slow flights short, are not estimated.
cross_section = np.pi * diameter**2
free_path = 1 / (np.sqrt(2) * number_density * cross_section)
mean_speed = np.sqrt(8 * k * T_cold / (np.pi * mass))
slow_free_time = 1 / (number_density * cross_section * mean_speed)
print(f"rough CO diameter {diameter*1e9:.2f} nm; mean free path "
      f"{free_path*1e9:.3g} nm; path/gap {free_path/gap:.3g}")
show("hard-sphere collision time of a molecule at rest", slow_free_time * 1e9, "ns", 3)
show("aged time / that collision time", 100 * time_unit / slow_free_time,
     "", 2)

alpha = 0.9
matrix = np.array([[1, -(1 - alpha)], [-(1 - alpha), 1]])
outgoing = np.linalg.solve(matrix, alpha * np.array([T_hot, T_cold]))
accommodation_factor = (outgoing[0] - outgoing[1]) / dT
assert abs(accommodation_factor - alpha / (2 - alpha)) < 1e-12
show(f"heat-flow factor for accommodation {alpha}", accommodation_factor,
     "", 4)

kelvin_per_wavenumber = C.h * C.c * 100 / k
theta_vib = 2140 * kelvin_per_wavenumber
theta_rot = 1.93 * kelvin_per_wavenumber


def rotor_energy(T, top):
    j = np.arange(top + 1)
    level = theta_rot * j * (j + 1)
    weight = (2 * j + 1) * np.exp(-level / T)
    return np.dot(weight, level) / weight.sum()


rot_diff = rotor_energy(T_hot, 80) - rotor_energy(T_cold, 80)
rot_wide = rotor_energy(T_hot, 120) - rotor_energy(T_cold, 120)
vib_diff = (theta_vib / np.expm1(theta_vib / T_hot)
            - theta_vib / np.expm1(theta_vib / T_cold))
assert abs(rot_wide - rot_diff) < 1e-6
show("rotational energy difference / k(Th-Tc)", rot_diff / dT, "", 6)
show("  shift when rotor cutoff goes 80 to 120", abs(rot_wide - rot_diff),
     "K", 2)
show("vibrational share relative to 3k(Th-Tc)", 100 * vib_diff / (3 * dT),
     "%", 2)
slow_wave = C.h / (mass * s_cold / 100)
show("matter wavelength at speed s/100", slow_wave * 1e9, "nm", 3)
index = 3.4
black = C.sigma * (T_hot**4 - T_cold**4)
show("black-body radiative flux", black * 1e-4, "W/cm2", 3)
show(f"radiative ceiling, lossless dielectric index {index}",
     index**2 * black * 1e-4, "W/cm2", 3)
print("done: every assertion held")
```

Printed output:

```
reservoir crossings collected: 85532
mean normal energy of crossings: 0.99697 kT
largest CDF distance, crossings to flux law: 0.00268
largest CDF distance, crossings to half-Maxwellian: 0.304
mean normal energy per emission, flux law: 1 kT
mean normal energy per emission, half-Maxwellian: 0.5 kT
time-averaged normal energy, flux law: 0.5 kT
constant c in the logarithmic law: 1.058
truncated mean flight time at 100 L/s: 4.5185 L/s
truncated mean flight time at 1000 L/s: 6.3557 L/s
T_n/T at 10 L/s, flux law: 0.9935
T_n/T at 10 L/s, half-Maxwellian: 0.2562
T_n/T at 100 L/s, flux law: 1.001
T_n/T at 100 L/s, half-Maxwellian: 0.1674
  leading law at 100 L/s: 0.1766
  law with next term at 100 L/s: 0.1675
T_n/T at 1000 L/s, flux law: 1
T_n/T at 1000 L/s, half-Maxwellian: 0.1239
  leading law at 1000 L/s: 0.1255
  law with next term at 1000 L/s: 0.1223
stirred atomic gas T_g/T, flux law: 1
stirred atomic gas T_g/T, half-Maxwellian: 0.7501
CO example: gap 20 nm, fill 1 Torr at 300 K, walls 400 K and 300 K
thermal speed s at cold wall: 298.4 m/s
time unit L/s: 0.06702 ns
normal energy per emission at 400 K: flux 34.47, half-Maxwellian 17.23 meV
normal energy per emission at 300 K: flux 25.85, half-Maxwellian 12.93 meV
one-way particle flux, flux law: 4.107e+20 1/(cm2 s)
same flux from followed flights: 4.105e+20 1/(cm2 s)
heat flux, flux law: 1.701 W/cm2
heat flux, half-Maxwellian at equal J: 1.418 W/cm2
time of the aged comparison: 6.7 ns
heat flux, half-Maxwellian at that time: 0.365 W/cm2
rough CO diameter 0.37 nm; mean free path 5.11e+04 nm; path/gap 2.55e+03
hard-sphere collision time of a molecule at rest: 152 ns
aged time / that collision time: 0.044
heat-flow factor for accommodation 0.9: 0.8182
rotational energy difference / k(Th-Tc): 1
  shift when rotor cutoff goes 80 to 120: 0 K
vibrational share relative to 3k(Th-Tc): 0.43 %
matter wavelength at speed s/100: 4.77 nm
black-body radiative flux: 0.0992 W/cm2
radiative ceiling, lossless dielectric index 3.4: 1.15 W/cm2
done: every assertion held
```
